# Unequal thermal stresses in an m-plane wurtzite film: verification in Python

```python
"""
Thermal stresses in an m-plane wurtzite film on a thick substrate.
Axes: x = film a direction, y = film normal (m), z = film c direction.
Elastic mismatch strains: ex = integral(alpha_substrate_x - alpha_a) dT,
                          ez = integral(alpha_substrate_z - alpha_c) dT.
Result under test, from zero traction on the surface normal to y:
  sigma_x = (C11-C12^2/C11) ex + C13(1-C12/C11) ez
  sigma_z = C13(1-C12/C11) ex + (C33-C13^2/C11) ez
Stiffness and stress are in GPa, tension is positive, layer thicknesses are in um
and the wafer radius is in mm.
The tests minimise the complete 3D elastic energy without using this result.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad


def film_matrix(c11, c12, c13, c33):
    coupling = c13 * (1 - c12 / c11)
    return np.array([[c11 - c12**2 / c11, coupling],
                     [coupling, c33 - c13**2 / c11]])


def stiffness_tensor(c11, c12, c13, c33, c44):
    voigt = np.zeros((6, 6))
    voigt[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
    voigt[3, 3] = voigt[4, 4] = c44
    voigt[5, 5] = (c11 - c12) / 2
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    return voigt[index[:, :, None, None], index[None, None, :, :]]


def relax_film(tensor, free_strain, imposed):
    """Minimise energy over total yy, xy and yz strains at fixed xx, zz, xz."""
    def total_strain(u):
        return np.array([[imposed[0, 0], u[1], imposed[0, 1]],
                         [u[1], u[0], u[2]],
                         [imposed[0, 1], u[2], imposed[1, 1]]])

    def energy(u):
        elastic = total_strain(u) - free_strain
        return 0.5 * np.einsum('ij,ijkl,kl', elastic, tensor, elastic)

    # Central differences are exact for a quadratic energy, up to rounding.
    step = 1e-2
    unit = step * np.eye(3)
    gradient = np.array([(energy(d) - energy(-d)) / (2 * step) for d in unit])
    hessian = np.array([[(energy(a + b) - energy(a - b) - energy(b - a)
                          + energy(-a - b)) / (4 * step**2)
                         for b in unit] for a in unit])
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    u = -np.linalg.solve(hessian, gradient)
    total = total_strain(u)
    stress = np.einsum('ijkl,kl->ij', tensor, total - free_strain)
    return total, stress, energy(u)


# Round model inputs, in the rough regime of m-plane GaN on sapphire.
c11, c12, c13, c33, c44 = 390.0, 145.0, 105.0, 400.0, 105.0
alpha_a, alpha_c = 5.5e-6, 4.0e-6
alpha_sx, alpha_sz = 8.5e-6, 7.5e-6
growth_T, final_T, use_T = 1300.0, 300.0, 600.0
film_h, substrate_h = 1.0, 400.0
substrate_E, substrate_nu = 400.0, 0.25
dT = final_T - growth_T
mismatch = np.array([alpha_sx - alpha_a, alpha_sz - alpha_c])
strain = mismatch * dT
B = film_matrix(c11, c12, c13, c33)
sigma = B @ strain
normal_elastic = -(c12 * strain[0] + c13 * strain[1]) / c11
normal_total = alpha_a * dT + normal_elastic
tensor = stiffness_tensor(c11, c12, c13, c33, c44)
free = np.diag([alpha_a, alpha_a, alpha_c]) * dT
imposed = np.diag([alpha_sx, alpha_sz]) * dT

# Full energy minimisation for the example.
total, stress, energy_density = relax_film(tensor, free, imposed)
assert np.allclose([stress[0, 0], stress[2, 2]], sigma, rtol=1e-8)
assert np.isclose(total[1, 1], normal_total, rtol=1e-8)
assert np.max(np.abs(stress[1])) < 1e-9
assert max(abs(total[0, 1]), abs(total[1, 2])) < 1e-11
assert np.isclose(energy_density, sigma @ strain / 2, rtol=1e-8)

# Other stable crystals, with unrelated expansion of film and substrate.
rng = np.random.default_rng(7)
for _ in range(12):
    k11 = rng.uniform(150, 450)
    k12, k13 = k11 * rng.uniform(0.1, 0.5, 2)
    k33, k44 = k11 * rng.uniform(0.7, 1.6), k11 * rng.uniform(0.15, 0.5)
    fa, fc, sx, sz = rng.uniform(-0.01, 0.01, 4)
    tot, sig, _ = relax_film(stiffness_tensor(k11, k12, k13, k33, k44),
                             np.diag([fa, fa, fc]), np.diag([sx, sz]))
    predicted = film_matrix(k11, k12, k13, k33) @ [sx - fa, sz - fc]
    assert np.allclose([sig[0, 0], sig[2, 2]], predicted, atol=1e-8)
    predicted_yy = fa - (k12 * (sx - fa) + k13 * (sz - fc)) / k11
    assert np.isclose(tot[1, 1], predicted_yy, atol=1e-10)

# Elastic isotropy about c, including the 90 degree turn to an a-plane film.
for degrees in (37.0, 90.0):
    t = np.radians(degrees)
    R = np.array([[np.cos(t), -np.sin(t), 0],
                  [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    turned = np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, tensor)
    assert np.allclose(turned, tensor, atol=1e-10)

# Symbolic inversion of the plane-stress compliance.
a, b, c, d = sp.symbols('a b c d', positive=True)
compliance = sp.Matrix([[a, b, c], [b, a, c], [c, c, d]]).inv()
reduced = compliance.extract([0, 2], [0, 2]).inv()
derived = sp.Matrix([[a - b**2/a, c*(1-b/a)], [c*(1-b/a), d-c**2/a]])
assert (reduced - derived).applyfunc(sp.simplify) == sp.zeros(2)

# Isotropic limit against the energy minimum.
E, nu = 200.0, 0.3
mu = E / (2 * (1 + nu))
lam = E * nu / ((1 + nu) * (1 - 2 * nu))
iso = stiffness_tensor(lam + 2*mu, lam, lam, lam + 2*mu, mu)
_, iso_stress, _ = relax_film(iso, np.zeros((3, 3)), np.diag([1e-3, -2e-3]))
assert np.isclose(iso_stress[0, 0], E/(1-nu**2)*(1e-3-nu*2e-3), atol=1e-9)
assert np.isclose(iso_stress[2, 2], E/(1-nu**2)*(-2e-3+nu*1e-3), atol=1e-9)

# Special mismatch ratio for equal stresses; equal mismatches do not suffice.
equal_ratio = (B[1, 1] - B[0, 1]) / (B[0, 0] - B[0, 1])
_, same, _ = relax_film(tensor, np.zeros((3, 3)),
                        np.diag([equal_ratio * 1e-3, 1e-3]))
assert np.isclose(same[0, 0], same[2, 2], rtol=1e-8)
_, equal_e, _ = relax_film(tensor, np.zeros((3, 3)), np.diag([1e-3, 1e-3]))
assert abs(equal_e[0, 0] - equal_e[2, 2]) > 0.01

# Thermal lengths accumulated in small steps, with varying coefficients.
def alpha_film(T):
    return 4e-6 + 2e-9 * (T - 300)

def alpha_sub(T):
    return 6e-6 + 4e-9 * (T - 300)

steps = 20000
h = dT / steps
temperatures = growth_T + (np.arange(steps) + 0.5) * h
length_ratio = (np.prod(1 + alpha_sub(temperatures) * h)
                / np.prod(1 + alpha_film(temperatures) * h))
integral = quad(lambda T: alpha_sub(T) - alpha_film(T), growth_T, final_T)[0]
assert np.isclose(length_ratio - 1, np.expm1(integral), rtol=1e-5)
assert np.isclose(length_ratio - 1, integral, rtol=0.005)
finite_percent = 100 * np.max(np.abs(np.expm1(strain) / strain - 1))

# Misaligned substrate axes produce an in-plane shear stress.
angle_deg = 5.0
t = np.radians(angle_deg)
turn = np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])
_, skew, _ = relax_film(tensor, free, turn @ imposed @ turn.T)
shear = abs(skew[0, 2])
assert np.isclose(shear, c44*abs((alpha_sx-alpha_sz)*dT*np.sin(2*t)),
                  rtol=1e-7)

# Finite substrate: force and moment balance with linear strain through depth.
Bs = substrate_E/(1-substrate_nu**2)*np.array([[1, substrate_nu],
                                               [substrate_nu, 1]])
bottom, top = substrate_h / 2, substrate_h / 2 + film_h
first = (top**2 - bottom**2) / 2
second = (top**3 - bottom**3) / 3
balance = np.block([[substrate_h*Bs + film_h*B, first*B],
                    [first*B, substrate_h**3/12*Bs + second*B]])
solution = np.linalg.solve(balance, -np.r_[film_h*sigma, first*sigma])
mid_strain, curvature = solution[:2], solution[2:]
mean_stress = B @ (strain + mid_strain + curvature * (bottom + top) / 2)
change = mean_stress - sigma
first_order = -4 * film_h / substrate_h * B @ np.linalg.solve(Bs, sigma)
# The next term is relatively a few times film_h/substrate_h.
assert np.allclose(change, first_order, rtol=0.03)
wafer_radius = 25.0
bow = np.max(np.abs(curvature)) * (wafer_radius * 1000)**2 / 2

# Sizes of further neglected effects.
clamped = np.array([c11*strain[0] + c13*strain[1],
                    c13*strain[0] + c33*strain[1]])
use_sigma = B @ (mismatch * (use_T - growth_T))
residual = 1e-3
residual_stress = B @ np.array([residual, residual])
alpha_error = 0.5e-6
alpha_stress = B @ np.array([alpha_error, alpha_error]) * abs(dT)
pressure = -np.sum(sigma) / 3
stiffness_slope = 4.0
nonlinear_percent = 100 * stiffness_slope * pressure / (2 * c11)
plane_normal = np.array([np.sin(np.pi/3), np.cos(np.pi/3), 0])
slip_direction = np.array([np.cos(np.pi/3), -np.sin(np.pi/3), 0])
prism_shear = abs(plane_normal @ stress @ slip_direction)
area_energy = energy_density * film_h * 1000

print(f"C11, C12, C13: {c11:.0f}, {c12:.0f}, {c13:.0f} GPa")
print(f"C33, C44: {c33:.0f}, {c44:.0f} GPa")
print(f"Film expansion along a, c: {alpha_a*1e6:.1f}, {alpha_c*1e6:.1f} 1e-6/K")
print(f"Substrate expansion along x, z: {alpha_sx*1e6:.1f}, "
      f"{alpha_sz*1e6:.1f} 1e-6/K")
print(f"Growth, final temperature: {growth_T:.0f}, {final_T:.0f} K")
print(f"Temperature change: {dT:.0f} K")
print(f"Film, substrate thickness: {film_h:.0f}, {substrate_h:.0f} um")
print(f"Substrate Young modulus: {substrate_E:.0f} GPa")
print(f"Substrate Poisson ratio: {substrate_nu:.2f} (dimensionless)")
print(f"Elastic strain ex, ez: {strain[0]*1e3:.3f}, {strain[1]*1e3:.3f} 1e-3")
print(f"Elastic normal strain ey: {normal_elastic*1e3:.3f} 1e-3")
print(f"Free normal strain: {alpha_a*dT*1e3:.3f} 1e-3")
print(f"Total normal strain: {normal_total*1e3:.3f} 1e-3")
print(f"B11, B13, B33: {B[0,0]:.2f}, {B[0,1]:.2f}, {B[1,1]:.2f} GPa")
print(f"sigma_x parts from ex, ez: {B[0,0]*strain[0]:.3f}, "
      f"{B[0,1]*strain[1]:.3f} GPa")
print(f"sigma_z parts from ex, ez: {B[1,0]*strain[0]:.3f}, "
      f"{B[1,1]*strain[1]:.3f} GPa")
print(f"Formula sigma_x, sigma_z: {sigma[0]:.3f}, {sigma[1]:.3f} GPa")
print(f"Energy-minimum sigma_x, sigma_z: {stress[0,0]:.3f}, "
      f"{stress[2,2]:.3f} GPa")
print(f"Clamped-normal sigma_x, sigma_z: {clamped[0]:.3f}, {clamped[1]:.3f} GPa")
print(f"Equal-stress ratio ex/ez: {equal_ratio:.4f} (dimensionless)")
print(f"Example ratio ex/ez: {strain[0]/strain[1]:.4f} (dimensionless)")
print(f"Use temperature: {use_T:.0f} K")
print(f"Stress at use temperature x, z: {use_sigma[0]:.3f}, "
      f"{use_sigma[1]:.3f} GPa (constant stiffness)")
print(f"Assumed residual growth misfit, both axes: {residual*1e3:.1f} 1e-3")
print(f"Residual-misfit stress x, z: {residual_stress[0]:.3f}, "
      f"{residual_stress[1]:.3f} GPa")
print(f"Assumed expansion-difference error: {alpha_error*1e6:.1f} 1e-6/K")
print(f"Resulting stress error x, z: {alpha_stress[0]:.3f}, "
      f"{alpha_stress[1]:.3f} GPa")
print(f"Finite-substrate stress change x, z: {change[0]:.4f}, "
      f"{change[1]:.4f} GPa")
print(f"First-order stress change x, z: {first_order[0]:.4f}, "
      f"{first_order[1]:.4f} GPa")
print(f"Curvature x, z: {curvature[0]*1e6:.4f}, {curvature[1]*1e6:.4f} 1/m")
print(f"Wafer radius: {wafer_radius:.0f} mm")
print(f"Largest edge deflection: {bow:.1f} um")
print(f"Assumed axis misalignment: {angle_deg:.0f} degrees")
print(f"Misalignment shear stress: {shear:.4f} GPa")
print(f"Finite-strain correction, largest: {finite_percent:.2f} percent")
print(f"Assumed stiffness pressure slope: {stiffness_slope:.0f} (dimensionless)")
print(f"Elastic-nonlinearity estimate: {nonlinear_percent:.2f} percent")
print(f"Resolved shear on inclined prism planes: {prism_shear:.3f} GPa")
print(f"Stored elastic energy per area: {area_energy:.2f} J/m2")
print("verified")
```

Running it gives:

```
C11, C12, C13: 390, 145, 105 GPa
C33, C44: 400, 105 GPa
Film expansion along a, c: 5.5, 4.0 1e-6/K
Substrate expansion along x, z: 8.5, 7.5 1e-6/K
Growth, final temperature: 1300, 300 K
Temperature change: -1000 K
Film, substrate thickness: 1, 400 um
Substrate Young modulus: 400 GPa
Substrate Poisson ratio: 0.25 (dimensionless)
Elastic strain ex, ez: -3.000, -3.500 1e-3
Elastic normal strain ey: 2.058 1e-3
Free normal strain: -5.500 1e-3
Total normal strain: -3.442 1e-3
B11, B13, B33: 336.09, 65.96, 371.73 GPa
sigma_x parts from ex, ez: -1.008, -0.231 GPa
sigma_z parts from ex, ez: -0.198, -1.301 GPa
Formula sigma_x, sigma_z: -1.239, -1.499 GPa
Energy-minimum sigma_x, sigma_z: -1.239, -1.499 GPa
Clamped-normal sigma_x, sigma_z: -1.538, -1.715 GPa
Equal-stress ratio ex/ez: 1.1319 (dimensionless)
Example ratio ex/ez: 0.8571 (dimensionless)
Use temperature: 600 K
Stress at use temperature x, z: -0.867, -1.049 GPa (constant stiffness)
Assumed residual growth misfit, both axes: 1.0 1e-3
Residual-misfit stress x, z: 0.402, 0.438 GPa
Assumed expansion-difference error: 0.5 1e-6/K
Resulting stress error x, z: 0.201, 0.219 GPa
Finite-substrate stress change x, z: 0.0092, 0.0124 GPa
First-order stress change x, z: 0.0092, 0.0125 GPa
Curvature x, z: 0.0807, 0.1108 1/m
Wafer radius: 25 mm
Largest edge deflection: 34.6 um
Assumed axis misalignment: 5 degrees
Misalignment shear stress: 0.0182 GPa
Finite-strain correction, largest: 0.17 percent
Assumed stiffness pressure slope: 4 (dimensionless)
Elastic-nonlinearity estimate: 0.47 percent
Resolved shear on inclined prism planes: 0.537 GPa
Stored elastic energy per area: 4.48 J/m2
verified
```
